# Equally spaced exciton levels in a smooth strain-induced dot: test program

```python
# RESULT UNDER TEST: an exciton of total mass m in a smooth radial potential
# U(r) with its minimum at r = 0 has low levels U(0) + hbar*omega*(n+1), with
# omega = sqrt(U''(0)/m) and n+1 states per level. The leading correction is
# hbar^2 U''''/(48 m U'') * [3(n+1)^2 + 1 - L^2], L = angular momentum number.
# Example: U = -depth*exp(-r^2/width^2). Energies in meV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded


def radial_matrix(kinetic, potential, ang, r_max, points):
    """Tridiagonal -kinetic*Laplacian + potential on a cell-centred disc."""
    step = r_max / points
    r = (np.arange(points) + 0.5) * step
    edge = np.arange(1, points) * step
    diag = kinetic * (2 / step**2 + ang**2 / r**2) + potential(r)
    off = -kinetic * edge / (step**2 * np.sqrt(r[:-1] * r[1:]))
    return r, diag, off


def radial_levels(kinetic, potential, ang, r_max, points, count):
    _, diag, off = radial_matrix(kinetic, potential, ang, r_max, points)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                            select_range=(0, count - 1))


def internal_state(kinetic, potential, r_max, points):
    """Ground energy, first L=1 gap, polarizability, grid, probabilities.
    A force F on the relative coordinate shifts the energy by -alpha*F^2/2."""
    r, diag, off = radial_matrix(kinetic, potential, 0, r_max, points)
    energy, vec = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
    ground = vec[:, 0] / np.linalg.norm(vec[:, 0])
    _, diag1, off1 = radial_matrix(kinetic, potential, 1, r_max, points)
    first = eigh_tridiagonal(diag1, off1, eigvals_only=True, select='i',
                             select_range=(0, 0))[0]
    band = np.zeros((3, points))
    band[0, 1:], band[1], band[2, :-1] = off1, diag1 - energy[0], off1
    response = solve_banded((1, 1), band, r * ground)
    alpha = np.dot(r * ground, response)
    return energy[0], first - energy[0], alpha, r, ground**2


def quartic_bracket(n, ang):
    return 3 * (n + 1)**2 + 1 - ang**2


# --- Ladder and quartic law: Lorentzian well -1/(1+r^2), hbar^2/m = eta^2 ---
def lorentzian(r):
    return -1 / (1 + r**2)


lor_second, lor_fourth = 2.0, -24.0   # derivatives of -1 + r^2 - r^4 + ...
for n, ang in [(0, 0), (1, 1), (2, 0), (2, 2)]:
    deviations = []
    for eta in (0.02, 0.01):
        spacing = eta * np.sqrt(lor_second)
        length = np.sqrt(eta / np.sqrt(lor_second))
        index = (n - ang) // 2
        level = radial_levels(eta**2 / 2, lorentzian, ang, 10 * length,
                              4000, index + 1)[index]
        scaled_shift = (level + 1 - spacing * (n + 1)) / eta**2
        law = lor_fourth / (48 * lor_second) * quartic_bracket(n, ang)
        deviations.append(abs(scaled_shift - law))
    assert deviations[1] < 0.1 * abs(law)
    assert deviations[1] < 0.7 * deviations[0]   # remainder is of higher order

# --- Exception: minimum on a ring r0 = 1, U = (r^2-1)^2, U'' = 8 ---
eta_ring = 0.02


def ring(r):
    return (r**2 - 1)**2


ring0 = radial_levels(eta_ring**2 / 2, ring, 0, 2.0, 6000, 2)
ring1 = radial_levels(eta_ring**2 / 2, ring, 1, 2.0, 6000, 1)
ring_radial = (ring0[1] - ring0[0]) / (eta_ring * np.sqrt(8))
ring_rotor = (ring1[0] - ring0[0]) / (eta_ring**2 / 2)
assert abs(ring_radial - 1) < 0.05
assert abs(ring_rotor - 1) < 0.05
ring_ratio = (ring1[0] - ring0[0]) / (ring0[1] - ring0[0])

# --- Internal solver against the two-dimensional Coulomb problem ---
coul_energy, _, coul_alpha, _, _ = internal_state(
    0.5, lambda r: -1 / r, 12.0, 6000)
assert abs(coul_energy / -2 - 1) < 0.01
assert abs(coul_alpha / (21 / 128) - 1) < 0.02

# --- Example inputs: rough CdTe values and a chosen dot ---
m_e, m_h = 0.10, 0.20          # in-plane masses / free electron mass
eps_r = 10.0                   # relative permittivity
deformation = 3.5              # magnitude of gap deformation potential, eV
e14 = 0.03                     # piezoelectric coefficient, C/m^2
monolayer = 0.32               # nm
well = 8.0                     # quantum-well thickness, nm
depth, width = 15.0, 40.0      # dot depth meV, dot radius parameter nm
share_e = 0.70                 # part of the depth in the conduction band
temperature = 10.0             # K
share_h = 1 - share_e
mass = m_e + m_h
hb2 = const.hbar**2 / const.m_e / const.e * 1e21   # hbar^2/m0 in meV nm^2


def dot(r):
    return -depth * np.exp(-r**2 / width**2)


# --- Curvature from finite differences, then the parabolic ladder ---
probe = 0.5
curvature = (dot(probe) - 2 * dot(0.0) + dot(-probe)) / probe**2
assert abs(curvature / (2 * depth / width**2) - 1) < 1e-3
curvature = 2 * depth / width**2
fourth = -12 * depth / width**4
spacing = np.sqrt(hb2 / mass * curvature)
length = np.sqrt(hb2 / mass / spacing)

# --- Six lowest levels on a Cartesian grid, no angular momentum assumed ---
side, dx = 41, 4.0
x = (np.arange(side) - side // 2) * dx
diff = np.subtract.outer(np.arange(side), np.arange(side))
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2 / 3, 2 * (-1.0)**np.abs(diff) / safe**2)
kin *= hb2 / (2 * mass * dx**2)
xx, yy = np.meshgrid(x, x, indexing='ij')
hamiltonian = np.kron(kin, np.eye(side)) + np.kron(np.eye(side), kin)
hamiltonian += np.diag(dot(np.hypot(xx, yy)).ravel())
full = eigh(hamiltonian, eigvals_only=True, subset_by_index=[0, 5])
labels = [(0, 0), (1, 1), (1, 1), (2, 0), (2, 2), (2, 2)]
parabolic = np.array([-depth + spacing * (n + 1) for n, _ in labels])
shift_unit = hb2 * fourth / (48 * mass * curvature)
corrected = parabolic + np.array(
    [shift_unit * quartic_bracket(n, ang) for n, ang in labels])
radial = np.array([
    radial_levels(hb2 / (2 * mass), dot, ang, 150.0, 4000,
                  (n - ang) // 2 + 1)[(n - ang) // 2] for n, ang in labels])
assert np.max(np.abs(full - radial)) < 1e-3
assert np.max(np.abs(full - corrected)) < 0.05
assert abs(full[2] - full[1]) < 1e-5 and abs(full[5] - full[4]) < 1e-3

# --- Number of bound orbital states in a disc of radius 300 nm ---
bound, ang = 0, 0
while True:
    _, diag, off = radial_matrix(hb2 / (2 * mass), dot, ang, 300.0, 1500)
    found = len(eigh_tridiagonal(diag, off, eigvals_only=True, select='v',
                                 select_range=(-2 * depth, 0.0)))
    if found == 0:
        break
    bound += found * (1 if ang == 0 else 2)
    ang += 1

# --- Internal exciton state in the quantum well ---
# The rms vertical electron-hole distance, taken for infinite barriers, softens
# the Coulomb attraction. This understates the attraction averaged over the
# well's wave functions, so the exciton size and alpha come out too large.
vertical = well * np.sqrt(2 * (1 / 12 - 1 / (2 * np.pi**2)))
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e12   # meV nm
reduced = m_e * m_h / mass
e_int, gap_int, alpha, rho, prob = internal_state(
    hb2 / (2 * reduced), lambda r: -coulomb / np.sqrt(r**2 + vertical**2),
    200.0, 4000)
rho2 = np.sum(prob * rho**2)
assert gap_int > 3 * spacing

# --- Averaging the potential over the exciton's size ---
s_e, s_h = m_h / mass, m_e / mass
cosines = np.cos((np.arange(64) + 0.5) * 2 * np.pi / 64)


def averaged(center):
    total = 0.0
    for share, s in ((share_e, s_e), (share_h, s_h)):
        dist2 = (center**2 + (s * rho[:, None])**2
                 + 2 * center * s * rho[:, None] * cosines)
        total += share * np.sum(prob * dot(np.sqrt(dist2)).mean(axis=1))
    return total


size_factor = 2 * (averaged(1.0) - averaged(0.0)) / curvature
size_law = 1 - 2 * (share_e * s_e**2 + share_h * s_h**2) * rho2 / width**2
assert abs(size_factor - size_law) < 0.004

# --- Internal polarization by unequal band curvatures and piezo field ---
dilatation = depth / (1e3 * deformation)
k_e, k_h = share_e * curvature, share_h * curvature
kappa = k_e * s_e - k_h * s_h
field = e14 * dilatation / (const.epsilon_0 * eps_r)    # V/m at r = width
piezo = field * 1e-6 / width                            # meV/nm^2


def two_particle_modes(gradient):
    """Two lowest mode energies; coordinates x_e, y_e, x_h, y_h."""
    spring = 1 / alpha
    hess = np.diag([k_e + spring] * 2 + [k_h + spring] * 2)
    for i in (0, 1):
        hess[i, i + 2] = hess[i + 2, i] = -spring
    hess[0, 1] = hess[1, 0] = gradient
    hess[2, 3] = hess[3, 2] = -gradient
    scale = np.sqrt(hb2 / np.array([m_e, m_e, m_h, m_h]))
    return np.sqrt(np.linalg.eigvalsh(hess * np.outer(scale, scale))[:2])


def softened(force_gradient):
    return np.sqrt(hb2 / mass * (curvature - alpha * force_gradient**2))


no_piezo = softened(kappa)
with_piezo = np.array([softened(kappa + piezo), softened(kappa - piezo)])
for modes, law in ((two_particle_modes(0.0), np.array([no_piezo] * 2)),
                   (two_particle_modes(piezo), with_piezo)):
    true_drop = spacing**2 - modes**2
    law_drop = spacing**2 - law**2
    assert np.all(np.abs(true_drop / law_drop - 1) < 0.10)

# --- Temperature and well-width disorder ---
thermal = const.k * temperature / const.e * 1e3
shells = np.arange(400)
ground_share = 1 / np.sum((shells + 1) * np.exp(-shells * spacing / thermal))
confine = hb2 * np.pi**2 / (2 * m_e)
step_shift = confine * (1 / (well - monolayer)**2 - 1 / well**2)

print(f"electron, hole, total mass: {m_e:.2f}, {m_h:.2f}, {mass:.2f} m0")
print(f"relative permittivity: {eps_r:.1f}")
print(f"dot depth V0: {depth:.1f} meV")
print(f"dot radius parameter w: {width:.1f} nm")
print(f"conduction-band share of depth: {share_e:.2f}")
print(f"deformation potential magnitude: {deformation:.1f} eV")
print(f"dilatation giving this depth: {100 * dilatation:.2f} %")
print(f"hbar^2/m: {hb2 / mass:.1f} meV nm^2")
print(f"curvature U'': {curvature:.5f} meV/nm^2")
print(f"fourth derivative U'''': {fourth:.3e} meV/nm^4")
print(f"parabolic spacing: {spacing:.3f} meV")
print(f"same as frequency: {spacing * 1e-3 * const.e / const.h / 1e12:.3f} THz")
print(f"oscillator length l: {length:.2f} nm")
print(f"scaling parameter eta: {np.sqrt(hb2 / mass / depth) / width:.4f}")
print(f"quartic shift per unit bracket: {shift_unit:.5f} meV")
print("levels in meV: n, |L|, parabolic, with quartic, full Gaussian")
for (n, ang), a, b, c in zip(labels, parabolic, corrected, full):
    print(f"  {n} {ang} {a:.3f} {b:.3f} {c:.3f}")
print(f"full first spacing: {full[1] - full[0]:.3f} meV")
print(f"change from parabola: {100 * ((full[1]-full[0])/spacing - 1):.1f} %")
print(f"bound orbital states, 300 nm disc: {bound}")
print(f"ring test, eta: {eta_ring:.2f}")
print(f"ring radial gap / hbar omega: {ring_radial:.3f}")
print(f"ring rotor gap / (hbar^2/2 m r0^2): {ring_rotor:.3f}")
print(f"ring rotor gap / radial gap: {ring_ratio:.5f}")
print(f"quantum-well thickness: {well:.1f} nm")
print(f"rms vertical electron-hole distance: {vertical:.2f} nm")
print(f"exciton binding energy in model: {-e_int:.2f} meV")
print(f"first internal excitation, L=1: {gap_int:.2f} meV")
print(f"rms in-plane electron-hole distance: {np.sqrt(rho2):.2f} nm")
print(f"internal polarizability alpha: {alpha:.3f} nm^2/meV")
print(f"curvature factor from exciton size: {size_factor:.4f}")
print(f"coupling kappa: {kappa:.5f} meV/nm^2")
print(f"spacing with internal polarization: {no_piezo:.3f} meV")
print(f"piezoelectric coefficient: {e14:.2f} C/m^2")
print(f"piezo field estimate at r = w: {field * 1e-5:.2f} kV/cm")
print(f"piezo force gradient g: {piezo:.5f} meV/nm^2")
print(f"linear-response spacings with piezo, not reliable at this g: {with_piezo[0]:.3f}, {with_piezo[1]:.3f} meV")
print(f"temperature: {temperature:.1f} K")
print(f"thermal energy: {thermal:.3f} meV")
print(f"ground-state share, parabolic ladder: {ground_share:.3f}")
print(f"temperature where kT = spacing: {spacing*1e-3*const.e/const.k:.1f} K")
print(f"monolayer thickness: {monolayer:.2f} nm")
print(f"electron shift, one monolayer thinner, infinite barriers: {step_shift:.2f} meV")
print("every check passed")
```

Printed output:

```
electron, hole, total mass: 0.10, 0.20, 0.30 m0
relative permittivity: 10.0
dot depth V0: 15.0 meV
dot radius parameter w: 40.0 nm
conduction-band share of depth: 0.70
deformation potential magnitude: 3.5 eV
dilatation giving this depth: 0.43 %
hbar^2/m: 254.0 meV nm^2
curvature U'': 0.01875 meV/nm^2
fourth derivative U'''': -7.031e-05 meV/nm^4
parabolic spacing: 2.182 meV
same as frequency: 0.528 THz
oscillator length l: 10.79 nm
scaling parameter eta: 0.1029
quartic shift per unit bracket: -0.01984 meV
levels in meV: n, |L|, parabolic, with quartic, full Gaussian
  0 0 -12.818 -12.897 -12.898
  1 1 -10.635 -10.874 -10.879
  1 1 -10.635 -10.874 -10.879
  2 0 -8.453 -9.009 -9.029
  2 2 -8.453 -8.929 -8.947
  2 2 -8.453 -8.929 -8.947
full first spacing: 2.019 meV
change from parabola: -7.5 %
bound orbital states, 300 nm disc: 48
ring test, eta: 0.02
ring radial gap / hbar omega: 0.989
ring rotor gap / (hbar^2/2 m r0^2): 1.022
ring rotor gap / radial gap: 0.00365
quantum-well thickness: 8.0 nm
rms vertical electron-hole distance: 2.05 nm
exciton binding energy in model: 16.51 meV
first internal excitation, L=1: 12.63 meV
rms in-plane electron-hole distance: 8.60 nm
internal polarizability alpha: 5.183 nm^2/meV
curvature factor from exciton size: 0.9691
coupling kappa: 0.00687 meV/nm^2
spacing with internal polarization: 2.168 meV
piezoelectric coefficient: 0.03 C/m^2
piezo field estimate at r = w: 14.52 kV/cm
piezo force gradient g: 0.03630 meV/nm^2
linear-response spacings with piezo, not reliable at this g: 1.519, 1.903 meV
temperature: 10.0 K
thermal energy: 0.862 meV
ground-state share, parabolic ladder: 0.847
temperature where kT = spacing: 25.3 K
monolayer thickness: 0.32 nm
electron shift, one monolayer thinner, infinite barriers: 5.00 meV
every check passed
```
